# Why Gas Heating at Constant Pressure Raises the Electron Temperature: verification in Python

```python
"""Result under test: heating a neutral gas at constant pressure raises the
electron temperature T that sustains a low-pressure discharge, with
  d ln T / d ln Tg = 1/(alpha*q - 1/2),  q = <E>/T - 3/2.
Tg: gas temperature; <E>: mean energy of ionizing electrons; alpha: minus the
log-slope of the ion transit integral with respect to the ionization frequency.
K: ionization coefficient; k: ion-neutral momentum-transfer coefficient;
M: ion mass; L: plate gap. Internal units are atomic units; temperatures of
electrons are energies. Example parameters are round, rough model values.
"""
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1

pc = sc.physical_constants
EH = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0]
TIME = pc['atomic unit of time'][0]
AMU = pc['atomic mass constant'][0] / sc.m_e
CM = 1e-2 / BOHR
ANG2 = (1e-10 / BOHR)**2
CM3S = CM**3 * TIME
KELVIN = sc.k / (EH * sc.e)
MTORR = 1e-3 * sc.torr * BOHR**3 / (EH * sc.e)

# Round model inputs
p_mtorr, gap_cm, mass_u = 10.0, 10.0, 40.0
I_ev, slope_A2 = 16.0, 0.2
Ex_ev, slope_x_A2 = 12.0, 0.1
k_cm3s, power_wcm2 = 1e-9, 0.1
P, L, M = p_mtorr * MTORR, gap_cm * CM, mass_u * AMU
I, S = I_ev / EH, slope_A2 * ANG2 * EH
EX, SX = Ex_ev / EH, slope_x_A2 * ANG2 * EH
KM = k_cm3s * CM3S


def linear_rate(T, threshold, slope):
    return (np.sqrt(8*T/np.pi) * slope * (threshold + 2*T)
            * np.exp(-threshold/T))


def direct(T):
    return linear_rate(T, I, S)


def thomson(T):
    x = I / T
    return (np.sqrt(8/np.pi) * T**-1.5 * S * I**2
            * (T*np.exp(-x) - I*exp1(x)))


def sigma_linear(E):
    return S * (E - I)


def sigma_thomson(E):
    return S * I * (I/E) * (1 - I/E)


def velocity_average(sigma, T, energy_power=0):
    """Integral of sigma*v*E**energy_power over a Maxwellian in speed."""
    def integrand(v):
        E = v*v/2
        f = 4*np.pi*v*v * (2*np.pi*T)**-1.5 * np.exp(-E/T)
        return sigma(E) * v * E**energy_power * f
    return quad(integrand, np.sqrt(2*I), np.sqrt(2*(I + 60*T)),
                epsabs=0, epsrel=1e-10, limit=300)[0]


def mean_energy(sigma, T):
    return velocity_average(sigma, T, 1) / velocity_average(sigma, T)


def transit(a, friction):
    b = a + friction
    return ((a+b)/np.sqrt(a*b)*np.arctan(np.sqrt(b/a)) - 1) / b


def alpha_of(a, friction):
    b = a + friction
    J = (1 - np.sqrt(a/b)*np.arctan(np.sqrt(b/a))) / b
    return 1 - friction/b * (0.5 - J/transit(a, friction))


def edge_ratio(a, friction):
    b = a + friction
    return (1 + b/a)**(-(a+b)/(2*b))


def solve_T(Tg, friction_Tg=None, k=KM, rate=direct, dens=1.0):
    n = dens * P / (Tg*KELVIN)
    nf = dens * P / ((friction_Tg or Tg)*KELVIN)

    def residual(T):
        return np.log(np.sqrt(T/M)*transit(n*rate(T), nf*k)/(L/2))
    return brentq(residual, 0.5/EH, 12/EH, xtol=1e-14)


# Rate coefficients and their temperature slopes, from velocity space
for T_ev in (2.0, 3.0, 6.0):
    T = T_ev / EH
    for sigma, formula in ((sigma_linear, direct), (sigma_thomson, thomson)):
        assert abs(velocity_average(sigma, T)/formula(T) - 1) < 1e-7
        d = 1e-3
        fd = np.log(velocity_average(sigma, T*np.exp(d))
                    / velocity_average(sigma, T*np.exp(-d))) / (2*d)
        assert abs(fd - (mean_energy(sigma, T)/T - 1.5)) < 1e-4


def integrate_fluid(a, friction, centre):
    """Solve continuity and momentum together, with sound speed 1."""
    b = a + friction

    def rhs(u, y):
        n = y[0]
        matrix = np.array([[u, -a*n], [1.0, b*n*u]])
        dn, dx = np.linalg.solve(matrix, np.array([-n, -n*u]))
        return [dn, dx, a*n*dx]
    sol = solve_ivp(rhs, (0, 1), [centre, 0, 0], rtol=1e-9, atol=1e-11)
    return sol.y[:, -1]


for friction in (0.0, 3.0, 100.0):
    for centre in (1.0, 50.0):
        edge, width, produced = integrate_fluid(1.0, friction, centre)
        assert abs(width/transit(1.0, friction) - 1) < 1e-6
        assert abs(edge/centre/edge_ratio(1.0, friction) - 1) < 1e-6
        assert abs(produced/edge - 1) < 1e-6


# Response of the transit integral, from its unintegrated form
def transit_quad(a, friction):
    return quad(lambda w: (1-w*w)/(a+(a+friction)*w*w), 0, 1,
                epsabs=0, epsrel=1e-11, limit=300)[0]


for friction in (0.0, 0.1, 1.0, 10.0, 1e3, 1e5):
    d = 1e-3
    fd = -np.log(transit_quad(np.exp(d), friction)
                 / transit_quad(np.exp(-d), friction)) / (2*d)
    assert abs(fd - alpha_of(1.0, friction)) < 1e-5
    assert 0.5 - 1e-6 <= fd <= 1 + 1e-6

# The sufficient temperature bound also holds for a falling cross section
for k in (0.0, KM, 100*KM):
    temperatures = np.linspace(0.06*I, 0.4*I, 100)
    needed_density = [np.sqrt(T/M)*transit(thomson(T), k)
                      for T in temperatures]
    assert np.all(np.diff(needed_density) < 0)


# Sensitivity from complete solutions at neighbouring gas temperatures
def numerical_slope(Tg, k=KM, frozen=False):
    d = 0.005
    fixed = Tg if frozen else None
    return np.log(solve_T(Tg*np.exp(d), fixed, k)
                  / solve_T(Tg*np.exp(-d), fixed, k)) / (2*d)


def response(Tg, k=KM):
    T = solve_T(Tg, k=k)
    q = mean_energy(sigma_linear, T)/T - 1.5
    al = alpha_of(direct(T), k)
    return T, q, al, 1/(al*q - 0.5)


for Tg in (300.0, 600.0, 900.0):
    T, q, al, slope = response(Tg)
    assert abs(numerical_slope(Tg)/slope - 1) < 1e-3
    assert abs(numerical_slope(Tg, frozen=True)/(al*slope) - 1) < 1e-3
T_free, q_free, _, _ = response(300.0, 0.0)
assert abs(numerical_slope(300.0, 0.0)*(q_free - 0.5) - 1) < 1e-3
T_fric, q_fric, _, _ = response(300.0, 1e4*KM)
assert abs(numerical_slope(300.0, 1e4*KM)*(q_fric - 1)/2 - 1) < 2e-3

# Reversal for a falling cross section in the absence of ion friction
turn = minimize_scalar(
    lambda T: -np.log(velocity_average(sigma_thomson, T)/np.sqrt(T)),
    bounds=(0.3*I, 5*I), method='bounded', options={'xatol': 1e-7}).x
assert turn > I/2
assert abs(mean_energy(sigma_thomson, turn)/(2*turn) - 1) < 1e-3
assert thomson(2*turn)/np.sqrt(2*turn) < thomson(turn)/np.sqrt(turn)

# Floating-wall flux and energy carried by escaping electrons
T = 3/EH
barrier = T*np.log(np.sqrt(M/(2*np.pi)))
flux = quad(lambda v: v*np.exp(-v*v/(2*T))/np.sqrt(2*np.pi*T),
            np.sqrt(2*barrier), np.sqrt(2*(barrier+60*T)),
            epsabs=0, epsrel=1e-10)[0]
assert abs(flux/np.sqrt(T/M) - 1) < 1e-7
top = 15*np.sqrt(T)
carried = (quad(lambda v: v**5/2*np.exp(-v*v/(2*T)), 0, top)[0]
           / quad(lambda v: v**3*np.exp(-v*v/(2*T)), 0, top)[0])
assert abs(carried/(2*T) - 1) < 1e-6


def plasma_from_power(Tg):
    T = solve_T(Tg)
    K = direct(T)
    excitation = EX*linear_rate(T, EX, SX)/K
    wall = 2.5*T + T*np.log(np.sqrt(M/(2*np.pi)))
    cost = I + excitation + wall
    gamma = power_wcm2/(cost*EH*sc.e)       # cm^-2 s^-1
    speed = np.sqrt(T/M)/CM/TIME            # cm/s
    edge = gamma/speed                    # cm^-3
    return excitation*EH, wall*EH, cost*EH, edge, edge/edge_ratio(K, KM)


print(f'Inputs: p={p_mtorr:g} mTorr, gap={gap_cm:g} cm, M={mass_u:g} u')
print(f'Ionization: I={I_ev:g} eV, slope={slope_A2:g} A^2/eV')
print(f'Excitation: E={Ex_ev:g} eV, slope={slope_x_A2:g} A^2/eV')
print(f'Ion friction k={k_cm3s:.1e} cm^3/s; power={power_wcm2:g} W/cm^2')
results = {}
for Tg in (300.0, 600.0, 900.0):
    T, q, al, slope = response(Tg)
    K, n = direct(T), P/(Tg*KELVIN)
    results[Tg] = T
    ex, wall, cost, ns, n0 = plasma_from_power(Tg)
    print(f'Tg={Tg:.0f} K: gas density={n*CM**3:.3e} cm^-3, '
          f'Te={T*EH:.3f} eV')
    print(f'  K={K/CM3S:.3e} cm^3/s, ionization freq={n*K/TIME:.3e} s^-1, '
          f'friction freq={n*KM/TIME:.3e} s^-1')
    print(f'  sound speed={np.sqrt(T/M)/CM/TIME:.3e} cm/s, '
          f'<E>={(q+1.5)*T*EH:.2f} eV, q={q:.3f}')
    print(f'  alpha={al:.3f}, dlnTe/dlnTg={slope:.3f}')
    print(f'  energy per pair: excitation={ex:.2f}, wall={wall:.2f}, '
          f'total={cost:.2f} eV')
    print(f'  edge density={ns:.3e}, centre density={n0:.3e} cm^-3')
cold, hot = results[300.0], results[600.0]
assert cold < hot < results[900.0] < 0.4*I
frozen = solve_T(600.0, 300.0)
assert cold < frozen < hot
print(f'Te rise 300 to 600 K={(hot-cold)*EH:.3f} eV '
      f'({100*(hot/cold-1):.1f} percent)')
print(f'Te rise 300 to 900 K={(results[900.0]-cold)*EH:.3f} eV')
print(f'K ratio 600 K/300 K={direct(hot)/direct(cold):.3f}')
print(f'Te at 600 K with 300 K ion friction={frozen*EH:.3f} eV')
estimate = cold*2**response(300.0)[3]
print(f'Te at 600 K from constant 300 K log-slope={estimate*EH:.3f} eV')
print(f'Sufficient bounds: 2I/5={0.4*I*EH:.2f} eV, I/2={I*EH/2:.2f} eV')
print(f'Thomson-shape reversal without friction: Te={turn*EH:.2f} eV')


# Neglected effects; the uneven gas profile applies to the heated state only
def uneven_T(wall_K, centre_K):
    def residual(T):
        speed = np.sqrt(T/M)

        def rhs(w, y):
            local = max(wall_K, wall_K+(centre_K-wall_K)*(1-y[0]**2))
            n = P/(local*KELVIN)
            a = n*direct(T)
            return [2*speed/L*(1-w*w)/(a+(a+n*KM)*w*w)]
        y = solve_ivp(rhs, (0, 1), [0], rtol=1e-7, atol=1e-9).y[0, -1]
        return np.log(y)
    return brentq(residual, 1.5/EH, 6/EH, xtol=1e-9)


assert abs(uneven_T(600.0, 600.0)/hot - 1) < 1e-5
meta_fraction, meta_ev, meta_slope, radius_cm = 3e-4, 4.0, 2.0, 20.0
wall_K, centre_K = 300.0, 750.0
mean_K = quad(lambda y: wall_K+(centre_K-wall_K)*(1-y*y), 0, 1)[0]


def with_metastables(T):
    return direct(T) + meta_fraction*linear_rate(
        T, meta_ev/EH, meta_slope*ANG2*EH)


def electron_pressure_fraction(Tg):
    return plasma_from_power(Tg)[4]/CM**3*solve_T(Tg)/P


print(f'Rough checks: metastable fraction={meta_fraction:.1e}, '
      f'threshold={meta_ev:g} eV, slope={meta_slope:g} A^2/eV')
print(f'Rough checks: radius={radius_cm:g} cm; tail rate factor=0.5')
variants = {
    'bending cross section': lambda g: solve_T(g, rate=thomson),
    'stepwise ionization': lambda g: solve_T(g, rate=with_metastables),
    'half electron-tail rate': lambda g: solve_T(
        g, rate=lambda T: direct(T)/2),
    'side-wall loss': lambda g: solve_T(
        g, rate=lambda T: direct(T)/(1+gap_cm/radius_cm)),
    'k proportional to sqrt(Tg)': lambda g: solve_T(
        g, k=KM*np.sqrt(g/300)),
    'electron pressure': lambda g: solve_T(
        g, dens=1-electron_pressure_fraction(g)),
}
for name, solver in variants.items():
    low, high = solver(300.0), solver(600.0)
    assert high > low
    print(f'{name}: Te={low*EH:.3f} to {high*EH:.3f} eV, '
          f'rise={(high-low)*EH:.3f} eV')
uneven = uneven_T(wall_K, centre_K)
assert uneven > cold
print(f'Uneven gas: wall={wall_K:.0f}, centre={centre_K:.0f}, '
      f'mean={mean_K:.0f} K; Te={uneven*EH:.3f} eV')
elastic_cm3s = 1e-7
print(f'Rough elastic coefficient={elastic_cm3s:.1e} cm^3/s')
for Tg, T in ((300.0, cold), (600.0, hot)):
    gas = Tg*KELVIN
    elastic = 3/M*(T-gas)*elastic_cm3s*CM3S/direct(T)
    ns = plasma_from_power(Tg)[3]/CM**3
    debye = np.sqrt(T/(4*np.pi*ns))/CM
    print(f'{Tg:.0f} K: gas energy={gas*EH:.4f} eV, Tg/Te={gas/T:.4f}, '
          f'elastic loss/pair={elastic*EH:.3f} eV')
    print(f'  edge Debye length={debye:.4f} cm, central electron '
          f'pressure/p={electron_pressure_fraction(Tg):.4f}')
print('all good')
```

It prints:

```
Inputs: p=10 mTorr, gap=10 cm, M=40 u
Ionization: I=16 eV, slope=0.2 A^2/eV
Excitation: E=12 eV, slope=0.1 A^2/eV
Ion friction k=1.0e-09 cm^3/s; power=0.1 W/cm^2
Tg=300 K: gas density=3.219e+14 cm^-3, Te=2.238 eV
  K=3.220e-11 cm^3/s, ionization freq=1.037e+04 s^-1, friction freq=3.219e+05 s^-1
  sound speed=2.323e+05 cm/s, <E>=20.97 eV, q=7.868
  alpha=0.618, dlnTe/dlnTg=0.229
  energy per pair: excitation=28.84, wall=16.07, total=60.91 eV
  edge density=4.411e+10, centre density=2.678e+11 cm^-3
Tg=600 K: gas density=1.609e+14 cm^-3, Te=2.627 eV
  K=1.044e-10 cm^3/s, ionization freq=1.680e+04 s^-1, friction freq=1.609e+05 s^-1
  sound speed=2.517e+05 cm/s, <E>=21.90 eV, q=6.838
  alpha=0.703, dlnTe/dlnTg=0.232
  energy per pair: excitation=22.33, wall=18.86, total=57.19 eV
  edge density=4.335e+10, centre density=1.656e+11 cm^-3
Tg=900 K: gas density=1.073e+14 cm^-3, Te=2.886 eV
  K=1.937e-10 cm^3/s, ionization freq=2.079e+04 s^-1, friction freq=1.073e+05 s^-1
  sound speed=2.639e+05 cm/s, <E>=22.54 eV, q=6.309
  alpha=0.761, dlnTe/dlnTg=0.232
  energy per pair: excitation=19.58, wall=20.72, total=56.30 eV
  edge density=4.201e+10, centre density=1.319e+11 cm^-3
Te rise 300 to 600 K=0.389 eV (17.4 percent)
Te rise 300 to 900 K=0.648 eV
K ratio 600 K/300 K=3.241
Te at 600 K with 300 K ion friction=2.481 eV
Te at 600 K from constant 300 K log-slope=2.624 eV
Sufficient bounds: 2I/5=6.40 eV, I/2=8.00 eV
Thomson-shape reversal without friction: Te=26.23 eV
Rough checks: metastable fraction=3.0e-04, threshold=4 eV, slope=2 A^2/eV
Rough checks: radius=20 cm; tail rate factor=0.5
bending cross section: Te=2.410 to 2.906 eV, rise=0.496 eV
stepwise ionization: Te=2.152 to 2.573 eV, rise=0.420 eV
half electron-tail rate: Te=2.481 to 2.961 eV, rise=0.480 eV
side-wall loss: Te=2.374 to 2.813 eV, rise=0.438 eV
k proportional to sqrt(Tg): Te=2.238 to 2.559 eV, rise=0.321 eV
electron pressure: Te=2.277 to 2.660 eV, rise=0.383 eV
Uneven gas: wall=300, centre=750, mean=600 K; Te=2.589 eV
Rough elastic coefficient=1.0e-07 cm^3/s
300 K: gas energy=0.0259 eV, Tg/Te=0.0116, elastic loss/pair=0.283 eV
  edge Debye length=0.0053 cm, central electron pressure/p=0.0720
600 K: gas energy=0.0517 eV, Tg/Te=0.0197, elastic loss/pair=0.102 eV
  edge Debye length=0.0058 cm, central electron pressure/p=0.0523
all good
```
